# Confinement masses of germanium L valleys on (100) and (111) surfaces: test program

```python
"""
Confinement masses of the four germanium L valleys.
Result under test: for surface normal n and valley axis a (unit vectors),
    1/m_z = 1/mt - (1/mt - 1/ml) (n.a)^2 ,
so (100) gives four equal masses 3 ml mt/(2 ml + mt), while (111) gives one
mass ml and three masses 9 ml mt/(8 ml + mt); only {111} surfaces give one
heavy and three equal lighter valleys.
Symbols: ml, mt = longitudinal, transverse mass (units of free mass m0);
m_z = confinement mass; m_d = in-plane density-of-states mass per valley;
A = hbar^2/(2 m0) in eV nm^2; F = force e*field in eV/nm.
Lengths are in nm and energies in eV unless a label says otherwise.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal, null_space
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy

A = const.hbar**2 / (2 * const.m_e * const.e) * 1e18

# Rough typical inputs for a germanium n-channel
ml, mt = 1.6, 0.08
field_MVcm = 0.1
F = field_MVcm * 0.1
temperature = 300.0
kT = const.k * temperature / const.e
sheet_cm2 = 2e11
sheet = sheet_cm2 * 1e-14
doping_cm3 = 1e17
eps_r = 16.0
barrier, m_oxide = 2.0, 0.5
alpha = 0.3
shear_potential, strain, strain_ratio = 16.0, 1e-3, 0.37
gamma_offset, m_gamma = 0.14, 0.04
delta_offset, delta_ml, delta_mt = 0.2, 0.95, 0.2

axes_int = np.array([[1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]])
axes = axes_int / np.sqrt(3)
surfaces = {"100": np.array([1.0, 0, 0]), "111": np.ones(3) / np.sqrt(3)}
airy_zero = -ai_zeros(80)[0]
airy_slope_zero = -ai_zeros(1)[1][0]


def confinement_mass(n, a, m_long, m_trans):
    return 1 / (1/m_trans - (1/m_trans - 1/m_long) * np.dot(n, a)**2)


def well_scale(m, force=F):
    return (A * force**2 / m)**(1/3)


def well_level(m, j=0, force=F):
    return airy_zero[j] * well_scale(m, force)


def inverse_tensor(n, a):
    """Invert the mass tensor, then rotate to axes (x, y, surface normal)."""
    mass = mt * np.eye(3) + (ml - mt) * np.outer(a, a)
    frame = np.vstack([null_space(n[None, :]).T, n])
    return frame @ np.linalg.inv(mass) @ frame.T


# Sine basis on a wide box for the full anisotropic Hamiltonian
box, size = 60.0, 120
num = np.arange(1, size + 1)
row, col = np.meshgrid(num, num, indexing="ij")
odd = (row + col) % 2 == 1
gap = np.where(odd, row**2 - col**2, 1)
momentum = -1j * np.where(odd, 4 * row * col / (box * gap), 0.0)
position = np.where(odd, -8 * box * row * col / (np.pi**2 * gap**2), 0.0)
position = position + np.eye(size) * box / 2
momentum_sq = np.diag((num * np.pi / box)**2)


def full_ground(W, kx, ky):
    k = np.array([kx, ky])
    H = A * (W[2, 2] * momentum_sq + 2 * (W[2, :2] @ k) * momentum
             + (k @ W[:2, :2] @ k) * np.eye(size)) + F * position
    return eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0]


# Ground level and in-plane curvature against m_z and m_d
masses = {}
max_level_error = max_md_error = 0.0
dk = 0.1
for name, n in surfaces.items():
    masses[name] = np.array([confinement_mass(n, a, ml, mt) for a in axes])
    for a, mz in zip(axes, masses[name]):
        W = inverse_tensor(n, a)
        e0 = full_ground(W, 0, 0)
        bxx = (full_ground(W, dk, 0) - e0) / (A * dk**2)
        byy = (full_ground(W, 0, dk) - e0) / (A * dk**2)
        bxy = ((full_ground(W, dk, dk) - e0) / (A * dk**2) - bxx - byy) / 2
        det = bxx * byy - bxy**2
        assert bxx > 0 and det > 0
        md = np.sqrt(ml * mt**2 / mz)
        max_level_error = max(max_level_error, abs(e0 / well_level(mz) - 1))
        max_md_error = max(max_md_error, abs(1 / np.sqrt(det) / md - 1))
assert max_level_error < 1e-4
assert max_md_error < 2e-3

# Closed forms against inversion of the mass tensor
m100 = 3 * ml * mt / (2 * ml + mt)
m_heavy, m_light = ml, 9 * ml * mt / (8 * ml + mt)
for name, expected in (("100", [m100] * 4),
                       ("111", [m_heavy] + [m_light] * 3)):
    direct = [1 / inverse_tensor(surfaces[name], a)[2, 2] for a in axes]
    assert np.allclose(direct, expected, rtol=1e-10)

# Exhaustive integer search: squared projections, larger means heavier
limit, planes_checked = 8, 0
for hkl in itertools.product(range(-limit, limit + 1), repeat=3):
    if hkl == (0, 0, 0):
        continue
    planes_checked += 1
    s = sorted(int(v)**2 for v in axes_int @ np.array(hkl))
    one_heavy = s[0] == s[1] == s[2] < s[3]
    one_light = s[0] < s[1] == s[2] == s[3]
    assert one_heavy == (abs(hkl[0]) == abs(hkl[1]) == abs(hkl[2]))
    assert not one_light
    assert (s[0] == s[3]) == (hkl.count(0) == 2)
n110 = np.array([1.0, 1.0, 0]) / np.sqrt(2)
m110 = sorted(1 / inverse_tensor(n110, a)[2, 2] for a in axes)
assert np.isclose(m110[0], m110[1]) and np.isclose(m110[2], m110[3])
assert m110[2] > 1.5 * m110[1]

# Levels
e100, e_heavy, e_light = map(well_level, (m100, m_heavy, m_light))
e_heavy2 = well_level(m_heavy, 1)
splitting = e_light - e_heavy
assert e_heavy < e100 < e_light

# Moments of the ground state in the triangular well
z1 = airy_zero[0]


def moment(g):
    return quad(lambda x: g(x) * airy(x - z1)[0]**2, 0, 20)[0]


norm = moment(lambda x: 1.0)
assert np.isclose(moment(lambda x: x) / norm, 2 * z1 / 3, rtol=1e-6)
assert np.isclose(moment(lambda x: x**2) / norm, 8 * z1**2 / 15, rtol=1e-6)
assert np.isclose(moment(lambda x: (z1 - x)**2) / norm, z1**2 / 5, rtol=1e-6)


# Finite oxide barrier, flat potential in the oxide
def barrier_level(m):
    scale = well_scale(m)

    def mismatch(energy):
        ai, slope = airy(-energy / scale)[:2]
        kappa = np.sqrt(m_oxide * (barrier - energy) / A)
        return slope * F / (scale * m) - kappa * ai / m_oxide
    return brentq(mismatch, airy_slope_zero * scale, z1 * scale)


def grid_level(m, h=0.02):
    z = (np.arange(-150, 2250) + 0.5) * h
    local = np.where(z < 0, m_oxide, m)
    link = 2 / (local[1:] + local[:-1])
    left = np.r_[1 / local[0], link]
    right = np.r_[link, 1 / local[-1]]
    diag = A * (left + right) / h**2 + np.where(z < 0, barrier, F * z)
    return eigh_tridiagonal(diag, -A * link / h**2, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


b_heavy, b_light = barrier_level(m_heavy), barrier_level(m_light)
for m, level in ((m_heavy, b_heavy), (m_light, b_light)):
    assert abs(grid_level(m) - level) < 1e-4

# Occupation of all subbands on (111)
md_heavy = np.sqrt(ml * mt**2 / m_heavy)
md_light = np.sqrt(ml * mt**2 / m_light)
levels_h = airy_zero * well_scale(m_heavy)
levels_l = airy_zero * well_scale(m_light)


def density(levels, md, mu):
    return md * kT / (2 * np.pi * A) * np.sum(
        np.logaddexp(0, (mu - levels) / kT))


def total(mu):
    return density(levels_h, md_heavy, mu) + 3 * density(levels_l, md_light, mu)


mu = brentq(lambda x: total(x) - sheet, -1.0, 0.5)
share = density(levels_h, md_heavy, mu) / sheet
boltz_h = md_heavy * np.exp(-levels_h / kT).sum()
boltz_l = 3 * md_light * np.exp(-levels_l / kT).sum()
share_boltz = boltz_h / (boltz_h + boltz_l)

# Density of one light subband by a sum over in-plane k
W = inverse_tensor(surfaces["111"], axes[1])
B = W[:2, :2] - np.outer(W[:2, 2], W[2, :2]) / W[2, 2]
k = np.linspace(-5, 5, 801)
KX, KY = np.meshgrid(k, k, indexing="ij")
energy_k = e_light + A * (B[0, 0]*KX**2 + 2*B[0, 1]*KX*KY + B[1, 1]*KY**2)
filling = np.exp(-np.logaddexp(0, (energy_k - mu) / kT))
k_sum = 2 * filling.sum() * (k[1] - k[0])**2 / (2 * np.pi)**2
assert np.isclose(k_sum, density(np.array([e_light]), md_light, mu), rtol=1e-4)

# Depletion curvature and field of the electrons
eps = eps_r * const.epsilon_0
width = eps * field_MVcm * 1e8 / (const.e * doping_cm3 * 1e6) * 1e9
bending = F * width / 2


def curvature_shift(energy):
    return -F * (8 / 15) * (energy / F)**2 / (2 * width)


electron_field = const.e * sheet_cm2 * 1e4 / eps / 1e8
F_total = F + 0.1 * electron_field
split_total = well_level(m_light, 0, F_total) - well_level(m_heavy, 0, F_total)


# Biaxial in-plane tension
def strain_shifts(n, ratio):
    tensor = strain * (np.eye(3) - (1 + ratio) * np.outer(n, n))
    return np.array([shear_potential * a @ tensor @ a for a in axes])


shift111 = strain_shifts(surfaces["111"], strain_ratio)
strain_split = shift111[1] - shift111[0]
assert np.isclose(strain_split,
                  8/9 * shear_potential * strain * (1 + strain_ratio))
assert np.ptp(strain_shifts(surfaces["100"], 0.7)) < 1e-12

# Ground levels of the other conduction valleys
e_gamma = gamma_offset + well_level(m_gamma)
e_delta = {name: delta_offset + min(
    well_level(confinement_mass(n, a, delta_ml, delta_mt)) for a in np.eye(3))
    for name, n in surfaces.items()}
assert min(e_gamma, *e_delta.values()) > max(e100, e_light)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def mev(label, value):
    print(f"{label}: {1000 * value:.1f} meV")


print("Rough inputs")
show("longitudinal mass ml", ml, "m0")
show("transverse mass mt", mt, "m0")
show("depletion field", field_MVcm, "MV/cm")
show("temperature", temperature, "K")
mev("thermal energy kT", kT)
show("electron sheet density", sheet_cm2, "cm^-2")
show("acceptor doping", doping_cm3, "cm^-3")
show("relative permittivity", eps_r)
print(f"oxide barrier {barrier} eV, oxide mass {m_oxide} m0")
show("nonparabolicity alpha", alpha, "1/eV")
print(f"shear deformation potential: {shear_potential} eV")
print(f"in-plane tension {100*strain:.2f} %, "
      f"normal/in-plane contraction ratio {strain_ratio}")
print(f"Gamma valley: offset {gamma_offset} eV, mass {m_gamma} m0")
print(f"Delta valleys: offset {delta_offset} eV, "
      f"masses {delta_ml} and {delta_mt} m0")
print("Masses")
show("(100) m_z, four valleys", m100, "m0")
show("(111) m_z, one heavy valley", m_heavy, "m0")
show("(111) m_z, three lighter valleys", m_light, "m0")
show("(111) ratio heavy/lighter", m_heavy / m_light)
print(f"(110) m_z, two and two: {m110[0]:.4f} and {m110[2]:.4f} m0")
show("(100) wrong mass n.M.n", (ml + 2 * mt) / 3, "m0")
show("(100) m_d per valley", np.sqrt(ml * mt**2 / m100), "m0")
show("(111) m_d heavy valley", md_heavy, "m0")
show("(111) m_d each lighter valley", md_light, "m0")
print("Hard-wall triangular well")
mev("(100) ground level", e100)
mev("(111) heavy ground level", e_heavy)
mev("(111) heavy second level", e_heavy2)
mev("(111) lighter ground level", e_light)
mev("(111) splitting", splitting)
show("(111) splitting / kT", splitting / kT, "", 3)
print(f"(111) share in heavy valley, Fermi: {100*share:.1f} %")
print(f"(111) share in heavy valley, Boltzmann: {100*share_boltz:.1f} %")
print("Neglected effects")
mev("finite barrier, heavy level shift", b_heavy - e_heavy)
mev("finite barrier, lighter level shift", b_light - e_light)
mev("finite barrier, splitting", b_light - b_heavy)
mev("nonparabolic shift, lighter level", -alpha * e_light**2 / 5)
show("depletion width", width, "nm", 3)
show("depletion band bending", bending, "eV", 3)
mev("depletion curvature shift, heavy", curvature_shift(e_heavy))
mev("depletion curvature shift, lighter", curvature_shift(e_light))
show("field of the electrons", electron_field, "MV/cm", 3)
mev("splitting with that field fully added", split_total)
mev("extra (111) splitting from the tension", strain_split)
mev("Gamma ground level, either surface", e_gamma)
mev("(100) lowest Delta level", e_delta["100"])
mev("(111) lowest Delta level", e_delta["111"])
print("Checks")
print(f"largest relative error of ground level: {max_level_error:.1e}")
print(f"largest relative error of m_d: {max_md_error:.1e}")
print(f"Miller index triples searched: {planes_checked}")
print("OK")
```

Printed output:

```
Rough inputs
longitudinal mass ml: 1.6 m0
transverse mass mt: 0.08 m0
depletion field: 0.1 MV/cm
temperature: 300 K
thermal energy kT: 25.9 meV
electron sheet density: 2e+11 cm^-2
acceptor doping: 1e+17 cm^-3
relative permittivity: 16
oxide barrier 2.0 eV, oxide mass 0.5 m0
nonparabolicity alpha: 0.3 1/eV
shear deformation potential: 16.0 eV
in-plane tension 0.10 %, normal/in-plane contraction ratio 0.37
Gamma valley: offset 0.14 eV, mass 0.04 m0
Delta valleys: offset 0.2 eV, masses 0.95 and 0.2 m0
Masses
(100) m_z, four valleys: 0.1171 m0
(111) m_z, one heavy valley: 1.6 m0
(111) m_z, three lighter valleys: 0.08944 m0
(111) ratio heavy/lighter: 17.89
(110) m_z, two and two: 0.0800 and 0.2182 m0
(100) wrong mass n.M.n: 0.5867 m0
(100) m_d per valley: 0.2957 m0
(111) m_d heavy valley: 0.08 m0
(111) m_d each lighter valley: 0.3384 m0
Hard-wall triangular well
(100) ground level: 74.6 meV
(111) heavy ground level: 31.2 meV
(111) heavy second level: 54.6 meV
(111) lighter ground level: 81.7 meV
(111) splitting: 50.4 meV
(111) splitting / kT: 1.95
(111) share in heavy valley, Fermi: 47.4 %
(111) share in heavy valley, Boltzmann: 47.8 %
Neglected effects
finite barrier, heavy level shift: -0.6 meV
finite barrier, lighter level shift: -10.4 meV
finite barrier, splitting: 40.6 meV
nonparabolic shift, lighter level: -0.4 meV
depletion width: 88.4 nm
depletion band bending: 0.442 eV
depletion curvature shift, heavy: -0.3 meV
depletion curvature shift, lighter: -2.0 meV
field of the electrons: 0.0226 MV/cm
splitting with that field fully added: 57.8 meV
extra (111) splitting from the tension: 19.5 meV
Gamma ground level, either surface: 246.8 meV
(100) lowest Delta level: 237.1 meV
(111) lowest Delta level: 256.4 meV
Checks
largest relative error of ground level: 6.0e-08
largest relative error of m_d: 2.1e-04
Miller index triples searched: 4912
OK
```
